# The zincblende X1–X3 splitting from the antisymmetric potential: test program

```python
# Result under test: at X = (2 pi/a)(0,0,1) the diamond conduction doublet is
# split by the antisymmetric potential of zincblende as
#     E(+) - E(-) = 2 lam <+|W|+> + O(lam^3),   zero at lam = 0.
# Atom A is at -tau, atom B at +tau, tau = (a/8)(1,1,1).
# V(G) = S cos(G.tau) + i lam D sin(G.tau), S and D being half the sum and half
# the difference (A minus B) of the atomic form factors; W is the D part.
# The sign +/- is the eigenvalue of the twofold x rotation through atom A.
# Wavevectors are in units of 2 pi/a, energies in eV, lengths in nm.
import numpy as np
from scipy import constants as const

a_nm = 0.565
S = {3: -3.1, 8: 0.2, 11: 0.8}
D = {3: 1.0, 4: 0.7, 11: 0.1}
temperature = 300.0
displacement_nm = 0.008      # rough rms thermal displacement along one axis
so_target = 0.3              # rough valence spin-orbit splitting at Gamma
core_nm = 0.04               # width of the p-like spin-orbit projector
eps = (const.hbar * 2 * np.pi / (a_nm * 1e-9))**2 / (2 * const.m_e * const.e)
kT = const.k * temperature / const.e


def waves(cutoff, z_offset=1):
    n = range(-8, 9)
    q = [(h, k, l + z_offset) for h in n for k in n for l in n
         if (h - k) % 2 == 0 and (k - l) % 2 == 0
         and h*h + k*k + (l + z_offset)**2 <= cutoff]
    return np.array(q)


def build(q, sym_table, anti_table):
    G = q[:, None, :] - q[None, :, :]
    G2 = (G**2).sum(-1)
    angle = np.pi / 4 * G.sum(-1)
    s_part = sum(v * (G2 == g) for g, v in sym_table.items()) * np.cos(angle)
    d_part = sum(v * (G2 == g) for g, v in anti_table.items()) * np.sin(angle)
    return np.diag(eps * (q**2).sum(1)) + s_part, 1j * d_part


def operation(q, signs, through_A=True):
    # Matrix of a diagonal point operation, centred on atom A or on the origin.
    index = {tuple(v): i for i, v in enumerate(q)}
    signs = np.array(signs)
    M = np.zeros((len(q), len(q)), complex)
    for j, v in enumerate(q):
        phase = np.exp(-0.5j * np.pi * v[signs < 0].sum()) if through_A else 1
        M[index[tuple(signs * v)], j] = phase
    return M


def sectors(q, z_sign=1):
    Q = operation(q, (1, -1, -1))
    Z = operation(q, (-1, -1, 1))
    one = np.eye(len(q))
    out = {}
    for s in (1, -1):
        w, v = np.linalg.eigh((one + s * Q) @ (one + z_sign * Z) / 4)
        out[s] = v[:, w > 0.5]
    return out


def sector_levels(parts, basis, lam, s):
    B = basis[s]
    return np.linalg.eigvalsh(B.conj().T @ (parts[0] + lam * parts[1]) @ B)


def splitting(parts, basis, lam):
    # The second level of each sector is the conduction level.
    return (sector_levels(parts, basis, lam, 1)[1]
            - sector_levels(parts, basis, lam, -1)[1])


q = waves(34)
parts = build(q, S, D)
H0, W = parts
basis = sectors(q)

# Symmetry relations used by the proof
Q = operation(q, (1, -1, -1))
inv = operation(q, (-1, -1, -1), through_A=False)
assert np.allclose(Q @ (H0 + W), (H0 + W) @ Q, atol=1e-10)
assert np.allclose(inv @ Q @ inv, -Q, atol=1e-10)
assert np.allclose(inv @ (H0 + W) @ inv, H0 - W, atol=1e-10)

# Diamond limit: every level at X is paired
e0, v0 = np.linalg.eigh(H0)
assert np.allclose(e0[0::2], e0[1::2], atol=1e-9)
assert abs(e0[4] - sector_levels(parts, basis, 0, 1)[1]) < 1e-9
assert e0[4] - e0[3] > 0.1

# Degenerate perturbation theory in an arbitrary basis of the doublet
pair = v0[:, 4:6]
w_pair = np.linalg.eigvalsh(pair.conj().T @ W @ pair)
B = basis[1]
plus = B @ np.linalg.eigh(B.conj().T @ H0 @ B)[1][:, 1]
slope = 2 * np.vdot(plus, W @ plus).real
h = 1e-3
slope_fd = (splitting(parts, basis, h) - splitting(parts, basis, -h)) / (2*h)
assert abs(w_pair.sum()) < 1e-9
assert abs((w_pair[1] - w_pair[0]) - abs(slope)) < 1e-9
assert abs(slope - slope_fd) < 1e-5

# Contribution of each antisymmetric form factor
shares = {}
for g in D:
    shares[g] = 2 * np.vdot(plus, build(q, S, {g: D[g]})[1] @ plus).real

# The splitting is odd, and its first correction is cubic
full = splitting(parts, basis, 1)
assert abs(full + splitting(parts, basis, -1)) < 1e-9
rest = [splitting(parts, basis, x) - slope * x for x in (0.03, 0.06)]
assert abs(rest[1] / rest[0] - 8) < 0.3
cubic = rest[0] / 0.03**3

# The upper valence doublet is not split, even at full strength
x4 = v0[:, 2:4]
assert np.abs(x4.conj().T @ W @ x4).max() < 1e-9
odd_basis = sectors(q, -1)
assert np.allclose(sector_levels(parts, odd_basis, 1, 1),
                   sector_levels(parts, odd_basis, 1, -1), atol=1e-9)

# Density of the + state on each atom, relative to the cell average
dens_A = abs(np.exp(-0.25j * np.pi * q.sum(1)) @ plus)**2
dens_B = abs(np.exp(0.25j * np.pi * q.sum(1)) @ plus)**2
assert dens_B < 1e-12 and dens_A > 0.1

# Six-wave closed forms against the explicit matrix
q6 = waves(2)
parts6, basis6 = build(q6, S, D), sectors(q6)
closed = [2*eps - S[8]] * 2
conduction6 = {}
for s in (1, -1):
    mean = (3*eps + S[8] + 3*s*D[4]) / 2
    root = np.sqrt(((eps + S[8] + s*D[4])/2)**2 + 2*(S[3] + s*D[3])**2)
    closed += [mean - root, mean + root]
    conduction6[s] = mean + root
assert len(q6) == 6
assert np.allclose(np.sort(closed), np.linalg.eigvalsh(sum(parts6)), atol=1e-9)
delta = (eps + S[8]) / 2
R = np.sqrt(delta**2 + 2*S[3]**2)
six_D4 = 2 * D[4] * (1.5 + delta / (2*R))
six_D3 = 4 * S[3] * D[3] / R
slope6 = six_D4 + six_D3
fd6 = (splitting(parts6, basis6, h) - splitting(parts6, basis6, -h)) / (2*h)
assert abs(slope6 - fd6) < 1e-5
cancel_ratio = -2 * S[3] / R / (1.5 + delta / (2*R))
cancelled = build(q6, S, {3: 1.0, 4: cancel_ratio})
assert abs(splitting(cancelled, basis6, h) / h) < 1e-5


# Fourteen waves reduced to three symmetrized states
def three_state(s, lam=1.0):
    d3, d4, d11 = (s * lam * D[g] for g in (3, 4, 11))
    zp = np.sqrt(2) * (S[3] + d3)
    pt = np.sqrt(2) * (S[3] + S[11] + d3 + d11)
    zt = 2 * (S[8] + d4)
    return np.array([[eps + d4, zp, zt], [zp, 2*eps + S[8] + 2*d4, pt],
                     [zt, pt, 5*eps + 2*S[8] + d4]])


q14 = waves(5)
parts14 = build(q14, S, D)
e14 = np.linalg.eigvalsh(sum(parts14))
assert len(q14) == 14
for s in (1, -1):
    for value in np.linalg.eigvalsh(three_state(s)):
        assert np.abs(e14 - value).min() < 1e-9
c14 = np.linalg.eigh(three_state(1, 0))[1][:, 1]
slope14 = 2 * c14 @ (three_state(1, 1) - three_state(1, 0)) @ c14
basis14 = sectors(q14)
fd14 = (splitting(parts14, basis14, h) - splitting(parts14, basis14, -h))/(2*h)
assert abs(slope14 - fd14) < 1e-5
full14 = splitting(parts14, basis14, 1)

# Basis truncation
q_big = waves(50)
full_big = splitting(build(q_big, S, D), sectors(q_big), 1)
assert abs(full_big - full) < 5e-3

# Thermal smearing of the potential
g_unit = 2 * np.pi / a_nm


def smear(table):
    return {g: v * np.exp(-g * (g_unit * displacement_nm)**2 / 2)
            for g, v in table.items()}


full_hot = splitting(build(q, smear(S), smear(D)), basis, 1)


# Spin-orbit coupling from equal p-like cores on both atoms
def spin_levels(qs, lam, strength):
    h0, w = build(qs, S, D)
    pauli = [np.array([[0, 1], [1, 0]]), np.array([[0, -1j], [1j, 0]]),
             np.array([[1, 0], [0, -1]])]
    cross = np.cross(qs[:, None, :], qs[None, :, :])
    shape = np.exp(-(qs**2).sum(1) * (g_unit * core_nm)**2 / 2)
    angle = np.pi / 4 * (qs.sum(1)[:, None] - qs.sum(1)[None, :])
    factor = -1j * strength * np.cos(angle) * np.outer(shape, shape)
    H = np.kron(h0 + lam * w, np.eye(2))
    for j in range(3):
        H = H + np.kron(factor * cross[:, :, j], pauli[j])
    return np.linalg.eigvalsh(H)


def gamma_so(levels):
    # Positive when the fourfold level lies above the twofold one.
    return (levels[4] - levels[3]) - (levels[6] - levels[5])


q_gamma = waves(34, 0)
strength = so_target / (gamma_so(spin_levels(q_gamma, 1, 1e-3)) / 1e-3)
so_gamma = gamma_so(spin_levels(q_gamma, 1, strength))
so_x = spin_levels(q, 1, strength)
so_split = so_x[10] - so_x[8]
so_diamond = spin_levels(q, 0, strength)
assert np.ptp(so_diamond[8:12]) < 1e-8

# Conduction bands along the line from X towards Gamma
kappa = np.linspace(0, 0.3, 61)


def bands_near_x(lam):
    out = []
    for x in kappa:
        shift = eps * (x*x - 2 * x * q[:, 2])
        out.append(np.linalg.eigvalsh(H0 + lam * W + np.diag(shift))[4:6])
    return np.array(out)


diamond_bands, compound_bands = bands_near_x(0), bands_near_x(1)
gap_k = diamond_bands[:, 1] - diamond_bands[:, 0]
assert gap_k[1] > 1e-4 and abs(gap_k[2] / gap_k[1] - 2) < 0.05
i_dia = np.argmin(diamond_bands[:, 0])
i_com = np.argmin(compound_bands[:, 0])
dip = compound_bands[0, 0] - compound_bands[i_com, 0]

e_gamma = np.linalg.eigvalsh(sum(build(q_gamma, S, D)))
e_x = np.linalg.eigvalsh(H0 + W)
e_plus = sector_levels(parts, basis, 1, 1)[1]
e_minus = sector_levels(parts, basis, 1, -1)[1]
assert np.allclose(e_x[4:6], sorted([e_plus, e_minus]), atol=1e-9)

print(f"lattice constant a = {a_nm:.3f} nm; epsilon = {eps:.4f} eV")
print(f"S3, S8, S11 = {S[3]:.1f}, {S[8]:.1f}, {S[11]:.1f} eV")
print(f"D3, D4, D11 = {D[3]:.1f}, {D[4]:.1f}, {D[11]:.1f} eV")
print(f"six waves: delta = {delta:.4f} eV, R = {R:.4f} eV")
print(f"six waves, diamond conduction doublet = {1.5*eps+S[8]/2+R:.4f} eV")
print(f"six waves, diamond X4 doublet = {2*eps-S[8]:.4f} eV")
print(f"six waves, D4 part of linear splitting = {six_D4:.4f} eV")
print(f"six waves, D3 part of linear splitting = {six_D3:.4f} eV")
print(f"six waves, linear splitting at lam=1 = {slope6:.4f} eV")
print(f"six waves, E(+) and E(-) at lam=1 = {conduction6[1]:.4f}, "
      f"{conduction6[-1]:.4f} eV")
print(f"six waves, full splitting = {conduction6[1]-conduction6[-1]:.4f} eV")
print(f"six waves, cancelling ratio D4/D3 = {cancel_ratio:.4f} (no unit)")
print(f"14 waves, linear and full splitting = {slope14:.4f}, {full14:.4f} eV")
print(f"large basis: {len(q)} waves; check basis: {len(q_big)} waves")
print(f"large basis, diamond conduction doublet = {e0[4]:.4f} eV")
print(f"eigenvalues of W in the doublet = {w_pair[0]:.4f}, {w_pair[1]:.4f} eV")
for g in D:
    print(f"large basis, D{g} part of linear splitting = {shares[g]:.4f} eV")
print(f"large basis, linear splitting at lam=1 = {slope:.4f} eV")
print(f"large basis, cubic coefficient = {cubic:.4f} eV")
for x in (0, 0.1, 0.25, 0.5, 1):
    print(f"lam = {x:.2f}: linear {slope*x:.5f} eV, "
          f"full {splitting(parts, basis, x):.5f} eV")
print(f"E(+) and E(-) at lam=1 = {e_plus:.4f}, {e_minus:.4f} eV")
print(f"shift of their mean from lam=0 = {(e_plus+e_minus)/2-e0[4]:.4f} eV")
print(f"(+) density at A, cell average 1 = {dens_A:.3f} (no unit)")
print(f"(+) density at B, cell average 1 = {dens_B:.1e} (no unit)")
print(f"direct gap at Gamma = {e_gamma[4]-e_gamma[3]:.3f} eV")
print(f"lower X level above valence top = {e_x[4]-e_gamma[3]:.3f} eV")
print(f"remainder beyond linear at lam=1 = {full-slope:.4f} eV")
print(f"change in splitting with check basis = {full_big-full:.5f} eV")
print(f"spin-orbit splitting at Gamma = {so_gamma:.4f} eV")
print(f"spin-orbit change of |splitting| at X = {so_split-abs(full):.5f} eV")
print(f"diamond spread at X with spin-orbit = {np.ptp(so_diamond[8:12]):.1e} eV")
print(f"rms thermal displacement = {displacement_nm:.3f} nm")
print(f"signed splitting change, smeared potential only = {full_hot-full:.4f} eV")
print(f"diamond doublet separation at 0.005 (2pi/a) = {gap_k[1]:.5f} eV")
print(f"diamond doublet separation at 0.010 (2pi/a) = {gap_k[2]:.5f} eV")
print(f"diamond: lowest point from X, scan to 0.3 = {kappa[i_dia]:.3f} (2pi/a)")
print(f"compound: lowest point from X, same scan = {kappa[i_com]:.3f} (2pi/a)")
print(f"compound: depth of that point below X = {dip*1000:.2f} meV")
print(f"thermal energy at {temperature:.0f} K = {kT*1000:.2f} meV")
print(f"Boltzmann factor of upper X level = {np.exp(-abs(full)/kT):.2e} (no unit)")
print("no test failed")
```

Output:

```
lattice constant a = 0.565 nm; epsilon = 4.7118 eV
S3, S8, S11 = -3.1, 0.2, 0.8 eV
D3, D4, D11 = 1.0, 0.7, 0.1 eV
six waves: delta = 2.4559 eV, R = 5.0251 eV
six waves, diamond conduction doublet = 12.1928 eV
six waves, diamond X4 doublet = 9.2236 eV
six waves, D4 part of linear splitting = 2.4421 eV
six waves, D3 part of linear splitting = -2.4676 eV
six waves, linear splitting at lam=1 = -0.0255 eV
six waves, E(+) and E(-) at lam=1 = 12.3034, 12.2865 eV
six waves, full splitting = 0.0169 eV
six waves, cancelling ratio D4/D3 = 0.7073 (no unit)
14 waves, linear and full splitting = 0.4411, 0.4895 eV
large basis: 222 waves; check basis: 388 waves
large basis, diamond conduction doublet = 10.6373 eV
eigenvalues of W in the doublet = -0.1043, 0.1043 eV
large basis, D3 part of linear splitting = -1.4416 eV
large basis, D4 part of linear splitting = 1.4948 eV
large basis, D11 part of linear splitting = 0.1554 eV
large basis, linear splitting at lam=1 = 0.2086 eV
large basis, cubic coefficient = 0.0491 eV
lam = 0.00: linear 0.00000 eV, full -0.00000 eV
lam = 0.10: linear 0.02086 eV, full 0.02091 eV
lam = 0.25: linear 0.05216 eV, full 0.05292 eV
lam = 0.50: linear 0.10431 eV, full 0.11026 eV
lam = 1.00: linear 0.20862 eV, full 0.25210 eV
E(+) and E(-) at lam=1 = 10.8303, 10.5782 eV
shift of their mean from lam=0 = 0.0669 eV
(+) density at A, cell average 1 = 2.017 (no unit)
(+) density at B, cell average 1 = 8.2e-31 (no unit)
direct gap at Gamma = 1.672 eV
lower X level above valence top = 1.793 eV
remainder beyond linear at lam=1 = 0.0435 eV
change in splitting with check basis = -0.00001 eV
spin-orbit splitting at Gamma = 0.3016 eV
spin-orbit change of |splitting| at X = 0.00022 eV
diamond spread at X with spin-orbit = 5.1e-13 eV
rms thermal displacement = 0.008 nm
signed splitting change, smeared potential only = 0.0029 eV
diamond doublet separation at 0.005 (2pi/a) = 0.01854 eV
diamond doublet separation at 0.010 (2pi/a) = 0.03709 eV
diamond: lowest point from X, scan to 0.3 = 0.165 (2pi/a)
compound: lowest point from X, same scan = 0.090 (2pi/a)
compound: depth of that point below X = 7.67 meV
thermal energy at 300 K = 25.85 meV
Boltzmann factor of upper X level = 5.82e-05 (no unit)
no test failed
```
